# Why the Static Density Response Exceeds Its Free Value near 2kF: test program

```python
"""
Static density response of the unpolarized uniform electron gas (Hartree a.u.).
Result under test: chi = chi0 / (1 - v (1-G) chi0) exceeds the free response
chi0 in magnitude exactly where the local field factor G is above one. For
rs = 2..10 this region starts near q = 2 kF and has no upper edge, while the
excess chi/chi0 - 1 peaks above the edge and approaches 8 tc / (3 q^2) only at
large q, well beyond the peak.
Symbols: Q = q/kF, v = 4 pi/q^2, n density, ec correlation energy per electron,
tc correlation part of the kinetic energy per electron, A and C the small-q and
large-q coefficients of Q^2 in G, B the fitted constant of G at large q.
G is the Corradini-Del Sole-Onida-Palummo fit to quantum Monte Carlo data;
ec is the Perdew-Wang form.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar
from pyscf.dft import libxc

pi = np.pi

# Correlation energy and its analytic derivatives
r = sp.symbols("r", positive=True)
a_pw = 0.0310907
ec_sym = -2*a_pw*(1 + 0.21370*r)*sp.log(1 + 1/(2*a_pw*(
    7.5957*sp.sqrt(r) + 3.5876*r + 1.6382*r**sp.Rational(3, 2)
    + 0.49294*r**2)))
n_sym = 3/(4*sp.pi*r**3)
mu_sym = ec_sym - r*sp.diff(ec_sym, r)/3
dmu_dn = sp.lambdify(r, sp.diff(mu_sym, r)/sp.diff(n_sym, r), "numpy")
tc_of = sp.lambdify(r, -sp.diff(r*ec_sym, r), "numpy")


def density(rs):
    return 3/(4*pi*rs**3)


def fermi(rs):
    return (3*pi**2*density(rs))**(1/3)


def coefficients(rs):
    kf = fermi(rs)
    a = 0.25 - kf**2/(4*pi)*dmu_dn(rs)
    c = pi*tc_of(rs)/(2*kf)
    x = np.sqrt(rs)
    b = (1 + 2.15*x + 0.435*x**3)/(3 + 1.57*x + 0.409*x**3)
    return a, b, c


def local_field(Q, rs):
    a, b, c = coefficients(rs)
    g = b/(a - c)
    alpha = 1.5*rs**-0.25*a/(b*g)
    beta = 1.2/(b*g)
    return c*Q**2 + b*Q**2/(g + Q**2) + alpha*Q**4*np.exp(-beta*Q**2)


def chi_free(Q, kf):
    x = Q/2
    log_term = np.log((1 + x)/(np.abs(1 - x) + 1e-300))
    return -kf/pi**2*(0.5 + (1 - x**2)/(4*x)*log_term)


def coulomb(Q, kf):
    return 4*pi/(Q*kf)**2


def denominator(Q, rs):
    kf = fermi(rs)
    return 1 - coulomb(Q, kf)*(1 - local_field(Q, rs))*chi_free(Q, kf)


def ratio(Q, rs):
    return 1/denominator(Q, rs)


def edge(rs, shift=0.0):
    return brentq(lambda Q: local_field(Q, rs) + shift - 1, 1.0, 3.5)


# Free response against the momentum integral, kF = 1
direct = -dblquad(lambda m, k: k**2/(k*2.5*m + 2.5**2/2),
                  0, 1, -1, 1)[0]/pi**2
assert abs(direct/chi_free(2.5, 1.0) - 1) < 1e-7
direct = -quad(lambda k: k*np.log(abs((1.5 + 2*k)/(1.5 - 2*k))),
               0, 1, points=[0.75], limit=200)[0]/(pi**2*1.5)
assert abs(direct/chi_free(1.5, 1.0) - 1) < 1e-6


def xc_energy(code, n):
    return np.asarray(libxc.eval_xc(code, np.atleast_1d(n))[0]).ravel()


rs_list = [2.0, 3.0, 4.0, 5.0, 6.0, 8.0, 10.0]
for rs in rs_list:
    n, kf = density(rs), fermi(rs)
    # Small-q limit of exchange: this quadratic law, if continued, reaches one
    # at q = 2 kF; the full first-order exchange G does not follow it there
    h = 1e-3*n
    pts = np.array([n - h, n, n + h])
    ex_n = pts*xc_energy("LDA_X,", pts)
    fx = (ex_n[0] - 2*ex_n[1] + ex_n[2])/h**2
    assert abs(-fx*(2*kf)**2/(4*pi) - 1) < 1e-4
    # Small q: response against the curvature of the total energy density
    ec_n = pts*xc_energy(",LDA_C_PW", pts)
    kin_n = 0.3*(3*pi**2*pts)**(2/3)*pts
    total = kin_n + ex_n + ec_n
    curvature = (total[0] - 2*total[1] + total[2])/h**2
    Q = 0.02
    chi = chi_free(Q, kf)*ratio(Q, rs)
    assert abs((-1/chi - coulomb(Q, kf))/curvature - 1) < 2e-3
    # Large q: excess against the correlation kinetic energy
    d = 1e-3*rs
    up, down = rs + d, rs - d
    tc_fd = -(up*xc_energy(",LDA_C_PW", density(up))[0]
              - down*xc_energy(",LDA_C_PW", density(down))[0])/(2*d)
    Q = 200.0
    assert abs((ratio(Q, rs) - 1)*(Q*kf)**2/(8*tc_fd/3) - 1) < 2e-3

# Large-q law in an interacting pair on a ring of length 2 pi:
# opposite spins, plane waves, interaction matrix element U / (k-k')^2
U, M = 1.0, 60


def pair_hamiltonian(K):
    k = np.arange(-M, K + M + 1)
    diff = (k[:, None] - k[None, :]).astype(float)
    np.fill_diagonal(diff, 1.0)
    ham = U/diff**2
    np.fill_diagonal(ham, (k**2 + (K - k)**2)/2)
    return ham


energies, vectors = np.linalg.eigh(pair_hamiltonian(0))
E0, ground = energies[0], vectors[:, 0]
p2 = np.sum(ground**2*np.arange(-M, M + 1)**2)


def pair_ratio(q):
    source = np.zeros(q + 2*M + 1)
    source[:2*M + 1] += ground
    source[q:] += ground
    shifted = pair_hamiltonian(q) - E0*np.eye(len(source))
    chi = -2*source @ np.linalg.solve(shifted, source)
    return chi/(-8/q**2)


pair = {q: pair_ratio(q) for q in (1, 20, 80)}
error = {q: abs((pair[q] - 1)*q**2/(4*p2) - 1) for q in (20, 80)}
assert pair[1] < 1 < pair[80] < pair[20]
assert error[80] < 0.01 and error[80] < error[20]

# One edge only, and a positive denominator, over the whole density range
grid = np.arange(0.0505, 60.0, 0.01)
for rs in np.arange(2.0, 10.01, 0.25):
    above = local_field(grid, rs) > 1
    assert np.count_nonzero(above[1:] != above[:-1]) == 1 and above[-1]
    assert np.all(denominator(grid, rs) > 0)
    a, b, c = coefficients(rs)
    g = b/(a - c)
    assert min(b, c, g) > 0 and c*60**2 + b*60**2/(g + 60**2) > 1


def iterated_ratio(Q, rs):
    """Induced density found by repeated feedback, without the closed form."""
    kf = fermi(rs)
    c0 = chi_free(Q, kf)
    kernel = coulomb(Q, kf)*(1 - local_field(Q, rs))
    induced = 0.0
    for _ in range(300):
        induced = 0.5*induced + 0.5*c0*(1 + kernel*induced)
    return induced/c0


window = {}
for rs in rs_list:
    q_edge = edge(rs)
    assert 1.8 < q_edge < 2.2
    assert iterated_ratio(0.97*q_edge, rs) < 1 < iterated_ratio(
        1.03*q_edge, rs)
    start = grid[np.argmax(ratio(grid, rs))]
    best = minimize_scalar(lambda Q: -ratio(Q, rs), method="bounded",
                           bounds=(start - 0.02, start + 0.02),
                           options={"xatol": 1e-8})
    q_peak, top = best.x, -best.fun
    level = 1 + (top - 1)/2
    high = ratio(grid, rs) > level
    assert np.count_nonzero(high[1:] != high[:-1]) == 2
    low = brentq(lambda Q: ratio(Q, rs) - level, q_edge, q_peak)
    upp = brentq(lambda Q: ratio(Q, rs) - level, q_peak, 50.0)
    window[rs] = (q_edge, q_peak, top, low, upp)

print("Coefficients; rs in bohr, kF in 1/bohr, others dimensionless")
print("rs     kF       A       B       C      G(2kF)  chi/chi0(2kF)")
for rs in rs_list:
    a, b, c = coefficients(rs)
    print(f"{rs:4.1f} {fermi(rs):7.4f} {a:7.4f} {b:7.4f} {c:7.4f}"
          f" {local_field(2.0, rs):7.4f} {ratio(2.0, rs):8.4f}")
print("Lower edge G = 1, all q in units of kF; rs in bohr")
print("rs    edge   1/sqrt(A)  edge(G+0.05)  edge(G-0.05)")
for rs in rs_list:
    print(f"{rs:4.1f} {window[rs][0]:7.3f} {coefficients(rs)[0]**-0.5:8.3f}"
          f" {edge(rs, 0.05):10.3f} {edge(rs, -0.05):12.3f}")
print("Excess of chi/chi0 over 1; q in units of kF; rs in bohr")
print("rs   q_peak  chi/chi0 at peak  half-height from   to")
for rs in rs_list:
    _, q_peak, top, low, upp = window[rs]
    print(f"{rs:4.1f} {q_peak:7.3f} {top:10.4f} {low:16.3f} {upp:9.3f}")

rs = 5.0
kf = fermi(rs)
print(f"Example rs = {rs:.1f} bohr, n = {density(rs):.6f} bohr^-3")
print(f"tc = {tc_of(rs):.6f} hartree per electron")
for Q in (1.0, 2.5):
    v, c0, G = coulomb(Q, kf), chi_free(Q, kf), local_field(Q, rs)
    print(f"q = {Q:.1f} kF = {Q*kf:.4f} 1/bohr: G = {G:.4f}")
    print(f"  v = {v:.3f}, v(1-G) = {v*(1-G):.3f} hartree bohr^3")
    print(f"  chi0 = {c0:.6f}, chi = {c0*ratio(Q, rs):.6f}"
          " 1/(hartree bohr^3)")
    print(f"  v(1-G)chi0 = {v*(1-G)*c0:.4f}, chi/chi0 = {ratio(Q, rs):.4f}")
bohr_angstrom = constants.physical_constants["Bohr radius"][0]*1e10
q_au = window[rs][0]*kf
print(f"edge at rs = 5: {q_au:.4f} 1/bohr = {q_au/bohr_angstrom:.4f} 1/angstrom")
print(f"Pair on ring of length 2 pi bohr, U = {U:.1f} hartree")
print(f"  <p^2> per particle = {p2:.5f} bohr^-2")
for q in pair:
    print(f"  q = {q} 1/bohr: chi/chi0 = {pair[q]:.6f}")
print(f"  (chi/chi0-1)q^2 at q = 80: {(pair[80]-1)*6400:.5f} bohr^-2")
print(f"  predicted limit 4<p^2> = {4*p2:.5f} bohr^-2")
print("all good")
```

It prints:

```
Coefficients; rs in bohr, kF in 1/bohr, others dimensionless
rs     kF       A       B       C      G(2kF)  chi/chi0(2kF)
 2.0  0.9596  0.2677  0.8265  0.0402  0.9578   0.9930
 3.0  0.6397  0.2745  0.8903  0.0457  0.9955   0.9989
 4.0  0.4798  0.2805  0.9329  0.0489  1.0135   1.0045
 5.0  0.3838  0.2859  0.9628  0.0509  1.0237   1.0099
 6.0  0.3199  0.2908  0.9847  0.0521  1.0300   1.0151
 8.0  0.2399  0.2994  1.0137  0.0533  1.0368   1.0250
10.0  0.1919  0.3067  1.0314  0.0537  1.0398   1.0341
Lower edge G = 1, all q in units of kF; rs in bohr
rs    edge   1/sqrt(A)  edge(G+0.05)  edge(G-0.05)
 2.0   2.087    1.933      1.985        2.207
 3.0   2.007    1.909      1.929        2.090
 4.0   1.980    1.888      1.909        2.054
 5.0   1.967    1.870      1.899        2.037
 6.0   1.959    1.854      1.893        2.028
 8.0   1.951    1.828      1.885        2.018
10.0   1.947    1.806      1.881        2.014
Excess of chi/chi0 over 1; q in units of kF; rs in bohr
rs   q_peak  chi/chi0 at peak  half-height from   to
 2.0   2.458     1.0074            2.168     3.321
 3.0   2.414     1.0199            2.095     3.284
 4.0   2.406     1.0331            2.072     3.305
 5.0   2.404     1.0462            2.060     3.321
 6.0   2.402     1.0593            2.054     3.330
 8.0   2.400     1.0850            2.048     3.335
10.0   2.399     1.1101            2.046     3.331
Example rs = 5.0 bohr, n = 0.001910 bohr^-3
tc = 0.012436 hartree per electron
q = 1.0 kF = 0.3838 1/bohr: G = 0.2934
  v = 85.296, v(1-G) = 60.271 hartree bohr^3
  chi0 = -0.035467, chi = -0.011304 1/(hartree bohr^3)
  v(1-G)chi0 = -2.1376, chi/chi0 = 0.3187
q = 2.5 kF = 0.9596 1/bohr: G = 1.3238
  v = 13.647, v(1-G) = -4.419 hartree bohr^3
  chi0 = -0.009832, chi = -0.010279 1/(hartree bohr^3)
  v(1-G)chi0 = 0.0435, chi/chi0 = 1.0454
edge at rs = 5: 0.7550 1/bohr = 1.4268 1/angstrom
Pair on ring of length 2 pi bohr, U = 1.0 hartree
  <p^2> per particle = 0.33722 bohr^-2
  q = 1 1/bohr: chi/chi0 = 0.093735
  q = 20 1/bohr: chi/chi0 = 1.003386
  q = 80 1/bohr: chi/chi0 = 1.000211
  (chi/chi0-1)q^2 at q = 80: 1.34925 bohr^-2
  predicted limit 4<p^2> = 1.34889 bohr^-2
all good
```
